Dear colleague,

\textbf{Problem.} A polished silicon wafer has an rms roughness $\sigma=0.1$~nm. Linearly polarised light of vacuum wavelength $\lambda=488$~nm strikes it from vacuum at normal incidence. Your collector takes in the light scattered at polar angles between $5^\circ$ and $70^\circ$, at all azimuths. The haze $H$ is the scattered power divided by the specularly reflected power.

For the optical response, let a nonmagnetic, nonabsorbing half-space of assumed relative permittivity $\varepsilon=19$ stand for the wafer. For the roughness, take the isotropic two-sided power spectral density
\begin{equation}
S_2(f)=\frac{6\pi\sigma^2\ell^2}{\left[1+(2\pi\ell f)^2\right]^{5/2}},\qquad
\iint S_2\,df_x\,df_y=\sigma^2,
\label{eq:psd}
\end{equation}
with an assumed correlation length $\ell=1000$~nm. Find

(a) the BRDF at $\theta_s=30^\circ$, in the plane perpendicular to the incident electric field;

(b) the haze for collection over the whole hemisphere;

(c) the haze in your collector, and the roughness inferred from it.

\textbf{Solution.}

\textit{The source.} Let the mean surface be $z=0$, with vacuum above it and height $h(x,y)$. I derive the formula for an incidence angle $\theta_i$ in the $xz$ plane, with the electric field along $y$, and set $\theta_i=0$ at the end. The time factor is $e^{-i\omega t}$, and $k=2\pi/\lambda$. The premises are $k\sqrt{\varepsilon}\,|h|\ll1$ and small slopes, so I work to first order in $h$. Here $k\sqrt{\varepsilon}\,\sigma=0.00561$, and the rms slope that follows from \eqref{eq:psd} is $\sqrt2\,\sigma/\ell=141$~nm/mm.

On the flat surface the field is
\begin{equation}
E_y=t_iE_0e^{ikx\sin\theta_i},\quad
t_i=\frac{2\cos\theta_i}{\cos\theta_i+q_i},\quad
q_{i,s}=\sqrt{\varepsilon-\sin^2\theta_{i,s}}.
\end{equation}
This field is tangential, hence continuous across the surface. A bump therefore adds, and a pit removes, the dipole moment per area
\begin{equation}
P_y=\varepsilon_0(\varepsilon-1)\,h(x,y)\,E_y .
\end{equation}

\textit{The radiation.} By Lorentz reciprocity, a surface dipole $p_y$ sends the far field $k^2e^{ikr}p_yu/(4\pi\varepsilon_0r)$ into the direction $(\theta_s,\phi_s)$. Here $u$ is the $y$ component of the surface field that a unit plane wave arriving from that direction would produce. For the two polarisations the Fresnel coefficients give, up to signs that drop out of the power,
\begin{equation}
u_s=\frac{2\cos\theta_s\cos\phi_s}{\cos\theta_s+q_s},\qquad
u_p=\frac{2\cos\theta_s\,q_s\sin\phi_s}{\varepsilon\cos\theta_s+q_s}.
\end{equation}
Adding the dipoles with their phases produces the Fourier transform of $h$ at
\begin{equation}
f_x=\frac{\sin\theta_s\cos\phi_s-\sin\theta_i}{\lambda},\qquad
f_y=\frac{\sin\theta_s\sin\phi_s}{\lambda}.
\label{eq:grating}
\end{equation}
For an illuminated area $A$ much wider than $\ell$ and $\lambda$, the mean squared modulus of this transform is $A\,S_2(f_x,f_y)$.

\textit{The BRDF.} The incident power is proportional to $|E_0|^2A\cos\theta_i$, and the scattered power per solid angle to $r^2$ times the squared far field, with the same constant. Hence
\begin{align}
\mathrm{BRDF}&=\frac{1}{P_i\cos\theta_s}\frac{dP_s}{d\Omega}
=\frac{k^4(\varepsilon-1)^2t_i^2(u_s^2+u_p^2)}{16\pi^2\cos\theta_i\cos\theta_s}\,S_2\nonumber\\
&=\frac{16\pi^2}{\lambda^4}\cos\theta_i\cos\theta_s\,Q\,S_2(f_x,f_y),
\label{eq:brdf}
\end{align}
\begin{equation}
Q=\frac{(\varepsilon-1)^2}{(\cos\theta_i+q_i)^2}
\left[\frac{\cos^2\phi_s}{(\cos\theta_s+q_s)^2}
+\frac{q_s^2\sin^2\phi_s}{(\varepsilon\cos\theta_s+q_s)^2}\right].
\end{equation}
Since $S_2$ has the unit nm$^4$, the BRDF comes out per steradian.

\textit{The total.} From \eqref{eq:grating}, $\cos\theta_s\,d\Omega=\lambda^2df_x\,df_y$. With the specular reflectance $R$ of the flat surface,
\begin{equation}
H=\frac{16\pi^2\cos\theta_i}{\lambda^2R}\iint\cos\theta_s\,Q\,S_2\,df_x\,df_y .
\label{eq:total}
\end{equation}
In the specular direction $\varepsilon-1=q_i^2-\cos^2\theta_i$ reduces $Q$ to $[(q_i-\cos\theta_i)/(q_i+\cos\theta_i)]^2=R$. If $S_2$ is so narrow that $\cos\theta_s\,Q$ keeps its specular value, and all of $S_2$ is collected, then
\begin{equation}
H_0=\left(\frac{4\pi\sigma\cos\theta_i}{\lambda}\right)^2 .
\label{eq:long}
\end{equation}

A phase argument confirms the prefactor. A slowly varying height shifts the reflected phase by $-2kh\cos\theta_i$. For Gaussian heights the mean phase factor is $\exp(-2k^2\sigma^2\cos^2\theta_i)$, so the specular power falls by the factor $e^{-H_0}$. With the total reflected power unchanged, the scattered fraction is $H_0$ to first order in $\sigma^2$.

\textbf{(a) One direction.} Now $\theta_i=0$, and the plane perpendicular to the field is $\phi_s=0$. The spatial frequency is
\begin{equation}
f=\frac{\sin 30^\circ}{488\ \mathrm{nm}}=1.02\ \mu\mathrm{m}^{-1},
\end{equation}
which gives $S_2=16.1$~nm$^4$ and $Q=0.418$. With 1~ppm $=10^{-6}$,
\begin{equation}
\mathrm{BRDF}=\frac{16\pi^2\cos 30^\circ}{(488\ \mathrm{nm})^4}\,(0.418)(16.1\ \mathrm{nm}^4)
=0.0162\ \mathrm{ppm/sr}.
\end{equation}

\textbf{(b) The hemisphere.} The long-wavelength formula \eqref{eq:long} gives
\begin{equation}
H_0=\left(\frac{4\pi\times 0.1\ \mathrm{nm}}{488\ \mathrm{nm}}\right)^2=6.63\ \mathrm{ppm}.
\end{equation}
To include the angular factors, put $x=\lambda f=\sin\theta_s$ and $b=2\pi\ell/\lambda=12.9$. Averaging $Q$ over azimuth to $\bar Q(x)$ replaces both $\cos^2\phi_s$ and $\sin^2\phi_s$ by $1/2$, and \eqref{eq:total} becomes
\begin{equation}
H=H_0\int_{x_1}^{x_2}\sqrt{1-x^2}\,\frac{\bar Q(x)}{R}\,
\frac{3b^2x}{(1+b^2x^2)^{5/2}}\,dx,
\label{eq:band}
\end{equation}
where $R=[(\sqrt\varepsilon-1)/(\sqrt\varepsilon+1)]^2=0.393$. Numerical integration from $x_1=0$ to $x_2=1$ gives $H=6.63$~ppm, within one percent of $H_0$.

\textbf{(c) Your collector.} The limits are now $x_1=\sin 5^\circ$ and $x_2=\sin 70^\circ$, and \eqref{eq:band} gives
\begin{equation}
H=1.95\ \mathrm{ppm}.
\end{equation}
If you invert this reading with \eqref{eq:long}, you infer
\begin{equation}
\sigma_{\mathrm{inf}}=\frac{\lambda\sqrt H}{4\pi}=0.0542\ \mathrm{nm},
\end{equation}
which is less than the wafer's $0.1$~nm. The spectrum explains the difference. The roughness between the two collected frequencies is
\begin{equation}
\sigma_b=\sigma\left[(1+b^2x_1^2)^{-3/2}-(1+b^2x_2^2)^{-3/2}\right]^{1/2}
=0.0542\ \mathrm{nm},
\end{equation}
and it agrees with $\sigma_{\mathrm{inf}}$ within one percent. Of the height variance, $70.6$\% belongs to spatial periods longer than $\lambda/\sin 5^\circ=5.60$~$\mu$m, whose light leaves closer to the specular beam than your inner collection angle.

For this model wafer, then, your haze reading measures $\sigma_b$. To turn it into the full $\sigma$ you need the spectrum below the inner cutoff, which here came from the assumed $\ell$.

With best regards